# Density-of-states mass and the series capacitance of a III-V channel

## Problem

A metal gate is separated from a thin III-V channel by an oxide of capacitance \(C_{\rm ox}=3.45\ \mu\mathrm{F/cm^2}\). The electrons occupy one subband, with two spin states, one valley and an isotropic mass \(m\) for motion in the plane. The subband is degenerate: its Fermi level lies many \(k_BT\) above its lower edge.

(a) Find the differential capacitance per area between gate and channel for \(m=0.04\) and for \(m=0.06\), in units of the free-electron mass, with the oxide held fixed.

(b) In a nonparabolic band the mass depends on energy. Which mass belongs in the answer, and can both values occur in one channel?

(c) How far do the main neglected effects move the result?

For parts (a) and (b) the electron charge is treated as a sheet at the oxide surface, so that the subband edge follows the surface potential rigidly. The gate is an ideal metal. The algebra uses atomic units, \(\hbar=m_e=e=4\pi\varepsilon_0=1\), and \(n\) is the number of electrons per area. Charges are counted by magnitude, and a positive gate voltage \(V\) attracts electrons.

## First estimate by scaling

Electrons of density \(n\) have a typical spacing \(n^{-1/2}\) and hence a typical wave number \(k\sim n^{1/2}\). Their Fermi energy above the subband edge is then \(\varepsilon\sim k^2/m\sim n/m\). Filling the band therefore costs a voltage, just as charging a capacitor does. The corresponding capacitance is

\[
C_q\sim \frac{n}{\varepsilon}\sim m .
\]

This is the quantum capacitance, here without its numerical factor. The gate voltage must supply both the Fermi energy and the voltage drop in the oxide. Voltages that add at a common charge describe capacitors in series.

The atomic unit of capacitance per area is \(210.26\ \mu\mathrm{F/cm^2}\). With the unknown factor set to one, the estimate gives \(C_q\sim0.04\times210.26=8.4\) and \(0.06\times210.26=12.6\ \mu\mathrm{F/cm^2}\). The series values are

\[
\frac{3.45\times8.4}{3.45+8.4}\approx2.4,\qquad
\frac{3.45\times12.6}{3.45+12.6}\approx2.7\ \mu\mathrm{F/cm^2}.
\]

The estimate thus predicts a rise of roughly a tenth. Since \(C_q\) is comparable with \(C_{\rm ox}\), the missing factor matters, and it has to be calculated.

## Exact solution of the model

### Counting the states

In a large square of area \(A\) with periodic boundaries, each allowed wave vector occupies an area \((2\pi)^2/A\) in the plane of wave vectors. At zero temperature the states inside a circle of radius \(k_F\) are filled. With two spins per wave vector,

\[
n=\frac{2}{A}\,\frac{\pi k_F^2}{(2\pi)^2/A}=\frac{k_F^2}{2\pi}.
\]

For a parabolic subband \(\varepsilon=k_F^2/(2m)\), so \(k_F^2=2m\varepsilon\) and

\[
n=\frac{m\varepsilon}{\pi},\qquad D\equiv\frac{dn}{d\varepsilon}=\frac{m}{\pi}.
\]

The density of states \(D\) does not depend on energy in this case. The next step allows it to do so, because part (b) will need that.

### Sharing the gate voltage

Let \(V\) be measured from the onset of filling, which removes the constant work functions and the energy of the empty subband edge. The energy per area has three parts. The kinetic energy above the edge is \(\int_0^\varepsilon \varepsilon' D(\varepsilon')\,d\varepsilon'\), and the field energy in the oxide is \(n^2/(2C_{\rm ox})\). The voltage source does work \(V\) for each electron it moves from gate to channel, and so loses the energy \(nV\). Together,

\[
u(\varepsilon)=\int_0^\varepsilon \varepsilon' D(\varepsilon')\,d\varepsilon'
+\frac{n(\varepsilon)^2}{2C_{\rm ox}}-n(\varepsilon)V .
\]

Since \(dn/d\varepsilon=D\), the derivative is

\[
\frac{du}{d\varepsilon}=D(\varepsilon)\left[\varepsilon+\frac{n}{C_{\rm ox}}-V\right].
\]

In equilibrium it vanishes, which gives

\[
V=\varepsilon+\frac{n}{C_{\rm ox}} .
\]

At this point the bracket is zero, so the second derivative is \(D(1+D/C_{\rm ox})\). It is positive, and the stationary point is a minimum.

The charge per area is \(n\), because \(e=1\). The differential capacitance is \(C=dn/dV\), and differentiating the voltage equation with respect to \(n\) gives

\[
\frac1C=\frac{dV}{dn}=\frac{d\varepsilon}{dn}+\frac1{C_{\rm ox}}
=\frac1D+\frac1{C_{\rm ox}} .
\]

Hence

\[
C=\frac{C_{\rm ox}C_q}{C_{\rm ox}+C_q},\qquad C_q=D=\frac m\pi .
\]

The scaling argument had the right dependence on \(m\) but lacked the factor \(1/\pi\).

### The two masses

Conversion to practical units gives

\[
C_q(0.04)=\frac{0.04}{\pi}\times210.26=2.677\ \mu\mathrm{F/cm^2},
\]
\[
C_q(0.06)=\frac{0.06}{\pi}\times210.26=4.016\ \mu\mathrm{F/cm^2}.
\]

The series capacitances are

\[
C(0.04)=\frac{3.45\times2.677}{3.45+2.677}=1.507\ \mu\mathrm{F/cm^2},
\]
\[
C(0.06)=\frac{3.45\times4.016}{3.45+4.016}=1.856\ \mu\mathrm{F/cm^2}.
\]

To one decimal place the capacitance rises from 1.5 to 1.9 \(\mu\mathrm{F/cm^2}\). The unrounded rise is 0.35, not 0.4 \(\mu\mathrm{F/cm^2}\), and amounts to 23 % of the lower value. This answers part (a).

### Why 50 % more mass gives only 23 % more capacitance

Take the logarithm of the series formula:

\[
\ln C=\ln C_{\rm ox}+\ln C_q-\ln(C_{\rm ox}+C_q).
\]

At fixed \(C_{\rm ox}\), and with \(C_q\) proportional to \(m\),

\[
\frac{d\ln C}{d\ln m}=1-\frac{C_q}{C_{\rm ox}+C_q}
=\frac{C_{\rm ox}}{C_{\rm ox}+C_q}.
\]

This local exponent is 0.563 at the lower mass and 0.462 at the higher one. A small relative change of mass is therefore passed on to the capacitance at about half its size.

Within the sheet model, two limits show the range. If \(C_q\ll C_{\rm ox}\), the exponent tends to one and \(C\approx C_q\): filling the band takes nearly all the voltage. If \(C_q\gg C_{\rm ox}\), the exponent tends to zero and \(C\approx C_{\rm ox}\): a heavier mass then brings almost no further gain. A thinner oxide raises \(C_{\rm ox}\) and so makes the result more sensitive to the mass.

## One nonparabolic channel with both masses

A simple model of a narrow-gap semiconductor couples a conduction band at energy zero to a valence band at \(-E_g\), with a coupling \(pk\). Its energies satisfy

\[
\det\begin{pmatrix}-E&pk\\pk&-E_g-E\end{pmatrix}=0,
\qquad\text{so}\qquad E(E+E_g)=p^2k^2 .
\]

Divide by \(E_g\), and define \(\alpha=1/E_g\) and \(1/(2m_b)=p^2/E_g\). Then

\[
E(1+\alpha E)=\frac{k^2}{2m_b},
\]

where \(m_b\) is the mass at the bulk band edge and \(E\) is measured from that edge.

In a well of width \(L\), let the conduction-band wave function vanish at both walls. The first subband then has transverse wave number \(k_z=\pi/L\), and \(k^2=k_\parallel^2+k_z^2\). At the Fermi energy \(E_F\) the in-plane wave number obeys

\[
k_F^2=2m_bE_F(1+\alpha E_F)-k_z^2 .
\]

The counting result \(n=k_F^2/(2\pi)\) holds for any isotropic, spin-degenerate subband whose energy rises steadily with the in-plane wave number, as it does here. With \(k_z\) fixed, its derivative is

\[
\frac{dn}{dE_F}=\frac{m_b(1+2\alpha E_F)}{\pi}\equiv\frac{m(E_F)}{\pi}.
\]

The mass in \(C_q\) is therefore the local density-of-states mass at the Fermi level. The energy in this formula includes the confinement energy of the subband.

Take \(m_b=0.025\), \(\alpha=2\ \mathrm{eV^{-1}}\), a first subband edge at 0.15 eV and a Fermi level at 0.35 eV. Then

\[
m(0.15\ \mathrm{eV})=0.025(1+0.6)=0.040,
\]
\[
m(0.35\ \mathrm{eV})=0.025(1+1.4)=0.060 .
\]

Both masses do occur in one channel. At zero temperature, and with exchange between the electrons left out, its differential capacitance climbs from 1.51 \(\mu\mathrm{F/cm^2}\) just above onset to 1.86 \(\mu\mathrm{F/cm^2}\) at this Fermi level. Using the edge mass at the higher Fermi level would underestimate the capacitance.

The charge follows from the average of \(C_q\) over the filled energies. Since \(m(E)\) is linear in \(E\), this is the mean of the end values, 3.35 \(\mu\mathrm{F/cm^2}\). Multiplied by the Fermi energy of 0.200 eV, that is by 0.200 V, it gives 0.67 \(\mu\mathrm{C/cm^2}\), or \(4.18\times10^{12}\) electrons per \(\mathrm{cm^2}\). The oxide drop is \(0.67/3.45=0.194\) V, and the gate stands 0.394 V above onset. The ratio of total charge to total voltage is \(0.67/0.394\approx1.7\ \mu\mathrm{F/cm^2}\). It lies between the two differential values because it averages over the whole filling.

## Where the model needs correction

### Temperature and the second subband

For a parabolic subband at temperature \(T\), the Fermi function gives

\[
n=\frac m\pi\int_0^\infty\frac{d\varepsilon'}{1+e^{(\varepsilon'-\varepsilon)/k_BT}}
=\frac m\pi k_BT\ln\left(1+e^{\varepsilon/k_BT}\right).
\]

Its derivative is

\[
C_q=\frac{dn}{d\varepsilon}=\frac m\pi\,\frac{1}{1+e^{-\varepsilon/k_BT}} .
\]

At 300 K, \(k_BT=0.02585\) eV, and a Fermi energy of 0.200 eV gives a factor of 0.9996. The subband is thoroughly degenerate. With the Fermi level at the edge the factor is one half, so the zero-temperature value just above onset does not apply at room temperature.

The second subband has twice the transverse wave number. Its edge lies at 0.423 eV, or 0.073 eV above the Fermi level. Its thermal tail adds 0.265 \(\mu\mathrm{F/cm^2}\) to \(C_q\), which raises the series value from 1.86 to 1.91 \(\mu\mathrm{F/cm^2}\) at the same Fermi level.

### The depth of the charge

The electrons are spread through the well. As they are added, their own field raises the subband level \(E_1\) relative to the potential at the oxide surface. The voltage equation gains the term \(E_1(n)-E_1(0)\), and therefore

\[
\frac1C=\frac1{C_{\rm ox}}+\frac1{C_q}+\frac1{C_d},\qquad
\frac1{C_d}=\frac{dE_1}{dn}\equiv\frac{4\pi d}{\epsilon_s}.
\]

Here \(\epsilon_s\) is the relative permittivity of the channel, and the last relation defines an effective depth \(d\).

To first order, the level shift is the mean potential energy. Let \(\rho(z)\) be the normalised charge profile and \(R(z)\) the fraction of charge deeper than \(z\), so that \(R'=-\rho\). If no field leaves the back of the channel, Gauss's law gives a potential energy \(U\) with \(U'=4\pi nR/\epsilon_s\) and \(U(0)=0\). Integration by parts yields

\[
\int_0^L\rho U\,dz=-\big[RU\big]_0^L+\int_0^L RU'\,dz
=\frac{4\pi n}{\epsilon_s}\int_0^L R^2\,dz .
\]

The boundary term vanishes because \(U(0)=0\) and \(R(L)=0\). Thus \(d=\int_0^L R^2dz\) at low density.

For hard walls, and with the valence-band part of the wave function neglected, \(\rho=(2/L)\sin^2(\pi z/L)\). By symmetry \(R\) may be replaced in the integral by the fraction on the gate side, \(s-\sin(2\pi s)/(2\pi)\) with \(s=z/L\). Squaring and integrating term by term gives

\[
d=L\left(\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}\right)
=L\left(\frac13+\frac5{8\pi^2}\right).
\]

The well that places the first edge at 0.15 eV is 8.78 nm wide, so \(d=3.48\) nm. In the two-band model the neglected valence-band part carries a fraction \(E/(E_g+2E)\) of the weight, which is 19 % at the subband edge, so this depth is an estimate. At the working density the field also pulls the electrons towards the gate. A self-consistent mean-field calculation, with a parabolic mass of 0.04 across the well and \(\epsilon_s=14\), gives \(d=2.98\) nm and \(C_d=4.16\ \mu\mathrm{F/cm^2}\).

With this same \(C_d\) for both masses, the capacitances become 1.11 and 1.28 \(\mu\mathrm{F/cm^2}\). The absolute values fall by roughly a quarter and by roughly three tenths. The rise with mass, taken from the unrounded values, shrinks from 23 % to about 16 %. Sharing one depth overstates this shrinkage, because a heavier mass lets the field pull the electrons closer to the gate. With a parabolic mass of 0.06 the depth is 2.79 nm, the capacitance is 1.31 \(\mu\mathrm{F/cm^2}\) and the rise is about 18 %. Within the single channel of part (b) the depth is larger near onset, so the rise during filling is larger than this: the parabolic depths, 3.48 nm at onset and 2.98 nm at the working density, put it at roughly 21 %. These depths are too large for that channel, since the parabolic well is stiffer than the two-band one and omits the valence-band weight. Solved self-consistently, the two-band model gives depths of about 3.2 and 2.6 nm, capacitances of about 1.08 and 1.34 \(\mu\mathrm{F/cm^2}\), and a rise of about 24 %. These figures hold at zero temperature and leave out exchange, which raises the value near onset far more than the value at the working density. At the working Fermi level this is the largest correction among those sized here.

### Comparison with real channels

The parameters lie in the rough regime of a thin, indium-rich InGaAs channel, although a bulk mass of 0.025 is light for such an alloy with a gap of 0.5 eV. The oxide capacitance corresponds to 1.0 nm of silicon dioxide, a value suited to a strongly scaled gate stack. Real devices break the assumption of a charge sheet at the oxide surface, with the large effect just found. Their walls are also finite, which changes the subband energies and the charge profile; that effect is not sized here. Nor is exchange between the electrons, which lowers the voltage needed to add charge and so raises the capacitance, most strongly at low density.

Interface traps that follow the measuring signal fill with the same surface potential, so in the sheet model their capacitance adds to \(C_q\). A rough trap density of \(2\times10^{12}\ \mathrm{eV^{-1}cm^{-2}}\) contributes 0.32 \(\mu\mathrm{F/cm^2}\) and raises the higher series value to 1.92 \(\mu\mathrm{F/cm^2}\). With the charge depth included, the traps lie in parallel with the series pair \(C_q\) and \(C_d\), and the value rises from 1.28 to 1.40 \(\mu\mathrm{F/cm^2}\). Such a rise is not a gain in mobile charge.

With an oxide of relative permittivity 20, the same \(C_{\rm ox}\) needs a thickness of 5.13 nm. The field in it is 0.38 MV/cm, well below a rough breakdown scale of a few MV/cm. For a rough barrier of 2 eV and a tunnel mass of 0.2, the tunnelling probability per attempt is of order \(10^{-14}\). This estimate leaves out leakage through defects.

## Comparison of estimate and solution

The scaling estimate gave 2.4 and 2.7 \(\mu\mathrm{F/cm^2}\), against 1.51 and 1.86 \(\mu\mathrm{F/cm^2}\) from the solution of the same model. Relative to the latter, it is too high by about 60 % and 45 %. The whole difference comes from the factor \(1/\pi\) in \(C_q\). Without it the channel appears to have 2.4 to 3.7 times the capacitance of the oxide, and the mass seems to matter little. With it the ratio \(C_q/C_{\rm ox}\) is 0.78 at the lower mass and 1.16 at the higher one, so the two contributions are nearly balanced.

Scaling works better once the local exponent is known. A power law started at the lower mass predicts a ratio \(1.5^{0.563}=1.26\), and one with the exponent of the higher mass predicts \(1.5^{0.462}=1.21\). The solution gives 1.23, between the two, because the exponent falls steadily as the mass grows. The numerical output below lists the values for both masses and for most of the corrections.

## Table of computed values

```
atomic unit of capacitance per area: 210.26 uF/cm2
oxide capacitance: 3.45 uF/cm2
SiO2-equivalent oxide thickness (permittivity 3.9): 1.001 nm
mass 0.04 me: quantum capacitance 2.677 uF/cm2
mass 0.04 me: series capacitance 1.507 uF/cm2
mass 0.04 me: d ln C / d ln m = 0.563
mass 0.06 me: quantum capacitance 4.016 uF/cm2
mass 0.06 me: series capacitance 1.856 uF/cm2
mass 0.06 me: d ln C / d ln m = 0.462
rise of mass: 50.0 percent
rise of series capacitance: 23.1 percent
bulk band-edge mass: 0.025 me
nonparabolicity alpha: 2.00 1/eV; two-band gap 0.50 eV
first subband edge above bulk band edge: 0.150 eV
Fermi level above bulk band edge: 0.350 eV
Fermi level above first subband edge: 0.200 eV
local mass at subband edge: 0.040 me
local mass at Fermi level: 0.060 me
mass from counted two-band states: 0.0600 me
hard-wall well width: 8.78 nm
electron density at zero temperature: 4.177e+12 1/cm2
oxide voltage drop: 0.194 V
gate voltage above onset: 0.394 V
thermal energy at 300 K: 0.02585 eV
parabolic thermal factor at this Fermi energy: 0.99956
300 K quantum capacitance, first subband: 4.015 uF/cm2
second subband edge above bulk band edge: 0.423 eV
300 K quantum capacitance, second subband: 0.265 uF/cm2
300 K series capacitance, both subbands: 1.910 uF/cm2
channel relative permittivity (rough): 14.0
first-order effective charge depth: 3.48 nm
self-consistent effective charge depth: 2.98 nm
charge-depth capacitance: 4.16 uF/cm2
mass 0.04 me: capacitance with charge depth 1.11 uF/cm2
mass 0.06 me: capacitance with charge depth 1.28 uF/cm2
interface trap density (rough): 2.0e+12 1/(eV cm2)
trap capacitance: 0.320 uF/cm2
mass 0.06 me: series capacitance with traps 1.921 uF/cm2
high-permittivity oxide (rough permittivity 20): 5.13 nm
field in that oxide: 0.38 MV/cm
rough tunnel barrier 2.0 eV, tunnel mass 0.2 me
log10 of WKB transmission through that oxide: -14.1
```
